# Counting the divergences of QED and what symmetry removes: a program that tests the result

```python
"""
Result under test: a one-particle-irreducible QED diagram with E_e external
electron lines and E_gamma external photon lines scales as cutoff**D with
D = 4 - (3/2) E_e - E_gamma, and symmetries reduce the actual growth:
  charge conjugation : loops with an odd number of photons cancel
  gauge invariance   : two photons 2 -> 0, four photons 0 -> -4
  chiral symmetry    : electron self-energy 1 -> 0
The vertex (D = 0) stays logarithmic, tied to the self-energy by Ward's identity.
Symbols: kappa = m c / hbar, alpha = e^2/(hbar c) in Gaussian units,
g^2 = 4 pi alpha (divided out of all loop integrals), cutoff = largest wave number.
Momenta are Euclidean; the electron propagator is S(k) = 1/(i kslash + kappa).
Unless stated otherwise, lengths are measured in 1/kappa, so kappa = 1.
"""
from itertools import permutations
import numpy as np
from scipy import constants
from scipy.linalg import null_space

rng = np.random.default_rng(7)
PI = np.pi

# ---------- Dirac matrices, propagator, momentum integration ----------
s1 = np.array([[0, 1], [1, 0]], complex)
s2 = np.array([[0, -1j], [1j, 0]])
s3 = np.diag([1.0 + 0j, -1.0])
GAMMA = np.array([np.kron(s2, s) for s in (s1, s2, s3)] + [np.kron(s3, np.eye(2))])
ONE = np.eye(4)
for a in range(4):
    for b in range(4):
        anti = GAMMA[a] @ GAMMA[b] + GAMMA[b] @ GAMMA[a]
        assert np.allclose(anti, 2 * (a == b) * ONE)


def slash(v):
    return np.einsum('...a,aij->...ij', v, GAMMA)


def propagator(k, kappa=1.0):
    ksq = np.sum(k * k, axis=-1)
    mass = np.broadcast_to(kappa, ksq.shape)
    top = -1j * slash(k) + mass[..., None, None] * ONE
    return top / (ksq + mass**2)[..., None, None]


def gauss(lo, hi, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


# Directions on the unit 3-sphere, exact for polynomials up to degree 8.
xs, wxs = gauss(0, 1, 3)
angles = 2 * PI * np.arange(9) / 9
X, A, B = np.meshgrid(xs, angles, angles, indexing='ij')
DIRS = np.stack([np.sqrt(X) * np.cos(A), np.sqrt(X) * np.sin(A),
                 np.sqrt(1 - X) * np.cos(B), np.sqrt(1 - X) * np.sin(B)],
                axis=-1).reshape(-1, 4)
WDIR = np.repeat(wxs, 81) / 81


def momentum_points(radius, dradius):
    """Points and weights for the integral d^4k/(2 pi)^4."""
    k = (radius[:, None, None] * DIRS).reshape(-1, 4)
    w = (radius**3 * dradius / (8 * PI**2))[:, None] * WDIR
    return k, w.reshape(-1)


def log_grid(lo, hi, n):
    y, w = gauss(np.log(lo), np.log(hi), n)
    return momentum_points(np.exp(y), np.exp(y) * w)


def sandwich(matrix):
    return sum(g @ matrix @ g for g in GAMMA)


# ---------- superficial degree from explicitly built random diagrams ----------
found, counts = {}, {}
for n_vertices in range(1, 8):
    for half_e in range(3):
        for e_gamma in range(5):
            n_photon_ends = n_vertices - e_gamma
            if n_photon_ends < 0 or n_photon_ends % 2 or half_e > n_vertices:
                continue
            for _ in range(40):
                tails = rng.permutation(n_vertices)[half_e:]
                heads = rng.permutation(n_vertices)[half_e:]
                ends = rng.permutation(n_vertices)[e_gamma:]
                lines = list(zip(tails, heads)) + list(zip(ends[::2], ends[1::2]))
                if not lines:
                    continue
                incidence = np.zeros((n_vertices, len(lines)))
                for j, (start, stop) in enumerate(lines):
                    incidence[start, j] -= 1
                    incidence[stop, j] += 1
                if np.linalg.matrix_rank(incidence) != n_vertices - 1:
                    continue                     # not connected
                flow = null_space(incidence)     # independent loop momenta
                if np.any(np.linalg.norm(flow, axis=1) < 1e-9):
                    continue                     # a line without loop momentum
                n_loops = flow.shape[1]
                line_k = flow @ rng.normal(size=(n_loops, 4))
                logs = []
                for scale in (1e6, 1e7):
                    k = scale * line_k
                    electron = np.linalg.norm(propagator(k[:len(tails)]), axis=(1, 2))
                    photon = 1 / np.sum(k[len(tails):]**2, axis=1)
                    logs.append(np.sum(np.log10(electron)) + np.sum(np.log10(photon)))
                degree = 4 * n_loops + logs[1] - logs[0]
                key = (2 * half_e, e_gamma)
                assert abs(degree - (4 - 1.5 * key[0] - key[1])) < 1e-4
                found[key] = int(round(degree))
                counts[key] = counts.get(key, 0) + 1
divergent = sorted(key for key in found if found[key] >= 0)
assert divergent == [(0, 0), (0, 1), (0, 2), (0, 3), (0, 4), (2, 0), (2, 1)]
print("Superficial degree D measured by rescaling random diagrams")
for key in divergent:
    print(f"E_e={key[0]} E_gamma={key[1]}: D={found[key]}  diagrams={counts[key]}")
print(f"all diagrams tested, incl. D<0: {sum(counts.values())}")


# ---------- electron loops with attached photons ----------
def loop_trace(order, q, pol, k):
    """Dirac trace at finite photon momenta q, photons absorbed in given order."""
    product, here = propagator(k), k
    for position, photon in enumerate(order):
        product = slash(pol[photon]) @ product
        if position < len(order) - 1:
            here = here + q[photon]
            product = propagator(here) @ product
    return np.trace(product)


def loop_series(order, q, pol, k, max_power, kappa=1.0):
    """Same trace, expanded in powers of a common factor multiplying all q."""
    s0 = propagator(k, kappa)
    series, total_q = [s0], np.zeros(4)
    for position, photon in enumerate(order):
        series = [slash(pol[photon]) @ term for term in series]
        if position < len(order) - 1:
            total_q = total_q + q[photon]
            step = -1j * slash(total_q) @ s0
            terms = [s0]
            for _ in range(max_power):
                terms.append(terms[-1] @ step)
            series = [sum(terms[m] @ series[n - m] for m in range(n + 1)
                          if n - m < len(series)) for n in range(max_power + 1)]
    return np.array([np.trace(t, axis1=-2, axis2=-1) for t in series])


# Charge conjugation: reversing the loop gives (-1)^n at the opposite momentum.
for n in range(1, 5):
    q = rng.normal(size=(n, 4))
    q[-1] -= q.sum(axis=0)
    pol, k = rng.normal(size=(n, 4)), rng.normal(size=4)
    forward = loop_trace(tuple(range(n)), q, pol, k)
    backward = loop_trace(tuple(range(n))[::-1], q, pol, -k)
    assert abs(forward) > 1e-6
    assert abs(forward - (-1)**n * backward) < 1e-11 * (1 + abs(forward))
    if n == 3:
        print(f"3 photons: |sum of orientations|/|one| = "
              f"{abs(forward + backward) / abs(forward):.0e}")

# Two photons at zero momentum: quadratic growth is a surface term.
e1 = np.eye(4)[0]
pair_pol, zero_q = np.array([e1, e1]), np.zeros((2, 4))
for cutoff in (3.0, 1e4):
    k, w = log_grid(1e-4, cutoff, 200)
    hard = np.sum(w * loop_series((0, 1), zero_q, pair_pol, k, 0)[0]).real
    surface = cutoff**4 / (8 * PI**2 * (cutoff**2 + 1))
    assert abs(hard / surface - 1) < 1e-8
reg_mass = np.array([10.0, 20.0])
reg_coef = np.linalg.solve([np.ones(2), reg_mass**2], [-1.0, -1.0])
summed = loop_series((0, 1), zero_q, pair_pol, k, 0)[0]
for c, mass in zip(reg_coef, reg_mass):
    summed = summed + c * loop_series((0, 1), zero_q, pair_pol, k, 0, mass)[0]
regulated = np.sum(w * summed).real
assert abs(regulated) < 1e-4
print(f"2 photons, q=0, cutoff = {cutoff:.0e} kappa, loop/g^2 in kappa^2:")
print(f"  sharp cutoff {hard:.4e}, Pauli-Villars {regulated:.1e}")
print(f"  regulator masses/m {reg_mass}, weights {np.round(reg_coef, 4)}")

# Two photons, second power of q: logarithmic and transverse.
q1 = rng.normal(size=4)
pair_q, pol = np.array([q1, -q1]), rng.normal(size=(2, 4))
tensor = (q1 @ q1) * (pol[0] @ pol[1]) - (q1 @ pol[0]) * (q1 @ pol[1])
for low in (1e3, 1e5):
    k, w = log_grid(low, 10 * low, 12)
    per_log = 2 * np.log(10)
    value = -np.sum(w * loop_series((0, 1), pair_q, pol, k, 2)[2]).real / per_log
    along_q = np.sum(w * loop_series((0, 1), pair_q, np.array([q1, pol[1]]),
                                     k, 2)[2]).real / per_log
    assert abs(value - tensor / (12 * PI**2)) < 1e-5 * (1 + abs(tensor))
    assert abs(along_q) < 1e-5
print(f"  coefficient of ln(cutoff^2), unit alpha/pi: {4*PI**2*value/tensor:.5f}")

# Four photons: logarithms of single orderings cancel in the sum.
orders = [(0,) + rest for rest in permutations((1, 2, 3))]
e2 = np.eye(4)[1]
box_pol = np.array([e1, e1, e2, e2])
k, w = log_grid(1e4, 1e5, 12)
single = np.array([np.sum(w * loop_series(o, np.zeros((4, 4)), box_pol, k, 0)[0]).real
                   for o in orders]) * 16 * PI**2 / (2 * np.log(10))
assert np.min(np.abs(single)) > 1 and abs(single.sum()) < 1e-6
print("4 photons (polarizations 1,1,2,2), ln(cutoff^2) coefficients")
print("  per ordering, unit g^4/(16 pi^2):", " ".join(f"{c:.4f}" for c in single))
print(f"  |sum of six orderings| = {abs(single.sum()):.0e}")

# Four photons: first surviving term has four powers of the photon momenta.
x, wx = gauss(0, 1, 36)
k, w = momentum_points(x / (1 - x), wx / (1 - x)**2)
q = rng.normal(size=(4, 4))
q[-1] -= q.sum(axis=0)
pol = rng.normal(size=(4, 4))
parts = np.array([loop_series(o, q, pol, k, 4) @ w for o in orders])
total = parts.sum(axis=0)
d = pol @ pol.T
constant = (d[0, 1] * d[2, 3] + d[0, 2] * d[1, 3] + d[0, 3] * d[1, 2]) / (12 * PI**2)
assert abs(total[0] - constant) < 1e-8
ratio2 = abs(total[2]) / np.max(np.abs(parts[:, 2]))
ratio4 = abs(total[4]) / np.max(np.abs(parts[:, 4]))
assert ratio2 < 1e-8 and ratio4 > 1e-5
gauge_pol = pol.copy()
gauge_pol[0] = q[0]
gauge_parts = np.array([loop_series(o, q, gauge_pol, k, 4)[4] @ w for o in orders])
assert abs(gauge_parts.sum()) < 1e-8 * np.max(np.abs(gauge_parts))
print(f"  |sum|/|largest ordering|: q^2 term {ratio2:.0e}, q^4 term {ratio4:.1e}")

# ---------- electron self-energy and vertex ----------
k, w = log_grid(1e4, 1e5, 12)
photon_line = 1 / np.sum(k * k, axis=1)
norm = 16 * PI**2 / (2 * np.log(10))


def self_energy(p, kappa=1.0):
    return norm * np.tensordot(w * photon_line, sandwich(propagator(k + p, kappa)), 1)


for kappa in (1.0, 3.0):
    assert np.allclose(self_energy(np.zeros(4), kappa), 4 * kappa * ONE, atol=1e-5)
mass_coef = np.trace(self_energy(np.zeros(4))).real / 4
step = 10.0
slope = (self_energy(step * e1) - self_energy(-step * e1)) / (2 * step)
S = propagator(k)
vertex = -norm * np.tensordot(w * photon_line, sandwich(S @ GAMMA[0] @ S), 1)
assert np.allclose(slope, 1j * GAMMA[0], atol=1e-5)
assert np.allclose(vertex, GAMMA[0], atol=1e-5)
assert np.allclose(vertex, -1j * slope, atol=1e-5)
slope_coef = np.trace(GAMMA[0] @ slope).imag / 4
vertex_coef = np.trace(GAMMA[0] @ vertex).real / 4
print("Coefficients of ln(cutoff^2), unit alpha/(4 pi):")
print(f"  self-energy: kappa term {mass_coef:.4f}, i pslash term {slope_coef:.4f}")
print(f"  vertex: gamma_mu term {vertex_coef:.4f}")

# Control: a mass function k^2/cutoff breaks chirality even for kappa = 0.
for cutoff in (1.0, 50.0):
    kc, wc = log_grid(1e-8 * cutoff, cutoff, 120)
    ksq = np.sum(kc * kc, axis=1)
    broken = np.tensordot(wc / ksq, sandwich(propagator(kc, ksq / cutoff)), 1)
    chiral_slope = np.trace(broken).real / 4 / cutoff * 4 * PI**2
    assert abs(chiral_slope - np.log(2)) < 1e-6
print(f"chirality-breaking shift/(alpha*cutoff/pi) = {chiral_slope:.5f}")


# ---------- worked example: mass shift of the real electron ----------
def on_shell_shift(cutoff):
    """One-loop delta m/(m g^2), sharp cutoff on the Euclidean photon momentum."""
    y, wy = gauss(-14, np.log(cutoff), 240)
    u, wu = gauss(-1, 1, 120)
    radius = np.exp(y)[:, None]
    half = np.arcsinh(PI / radius)
    phi = radius / 2 * np.sinh(half * u)
    dphi = radius / 2 * np.cosh(half * u) * half * wu
    zero = np.zeros_like(phi)
    electron_k = np.stack([radius * np.cos(phi) + 0j, zero, zero,
                           radius * np.sin(phi) + 1j], axis=-1)
    sigma = sandwich(propagator(electron_k)) / radius[..., None, None]**2
    on_shell = np.einsum('ij,...ji->...', (ONE + GAMMA[3]) / 2, sigma) / 2
    measure = 4 * PI * np.cos(phi)**2 * dphi * radius**4 * wy[:, None] / (2 * PI)**4
    return np.sum(measure * on_shell).real


alpha = constants.alpha
mc2 = constants.m_e * constants.c**2 / constants.e / 1e6
compton = constants.hbar / (constants.m_e * constants.c) * 1e12
print(f"alpha = {alpha:.7f}, m c^2 = {mc2:.6f} MeV, 1/kappa = {compton:.5f} pm")
shifts = []
for energy in (1e3, 1e6):
    ratio = energy / mc2
    integral = 4 * PI * alpha * on_shell_shift(ratio)
    formula = 3 * alpha / (4 * PI) * (np.log(ratio**2) + 0.5)
    assert abs(integral / formula - 1) < 2e-5
    shifts.append(integral * mc2)
    print(f"hbar c cutoff = {energy:.0e} MeV: ln(cutoff^2/kappa^2) = {np.log(ratio**2):.4f}")
    print(f"  delta m c^2: integral {integral*mc2:.6f}, formula {formula*mc2:.6f} MeV")
    print(f"  delta m/m = {integral:.5f}")
    print(f"  naive linear size alpha*hbar*c*cutoff = {alpha*energy:.4g} MeV")
    print(f"  chirality-breaking shift = {alpha*chiral_slope*energy/PI:.4g} MeV")
    print(f"  (alpha/3pi) ln(cutoff^2/kappa^2) = {alpha*np.log(ratio**2)/(3*PI):.5f}")
print(f"thousandfold cutoff: shift grows by factor {shifts[1]/shifts[0]:.4f}")
print("success")
```

Running it gives:

```
Superficial degree D measured by rescaling random diagrams
E_e=0 E_gamma=0: D=4  diagrams=53
E_e=0 E_gamma=1: D=3  diagrams=72
E_e=0 E_gamma=2: D=2  diagrams=41
E_e=0 E_gamma=3: D=1  diagrams=29
E_e=0 E_gamma=4: D=0  diagrams=20
E_e=2 E_gamma=0: D=1  diagrams=26
E_e=2 E_gamma=1: D=0  diagrams=10
all diagrams tested, incl. D<0: 269
3 photons: |sum of orientations|/|one| = 2e-16
2 photons, q=0, cutoff = 1e+04 kappa, loop/g^2 in kappa^2:
  sharp cutoff 1.2665e+06, Pauli-Villars 5.0e-06
  regulator masses/m [10. 20.], weights [-1.33  0.33]
  coefficient of ln(cutoff^2), unit alpha/pi: 0.33333
4 photons (polarizations 1,1,2,2), ln(cutoff^2) coefficients
  per ordering, unit g^4/(16 pi^2): 1.3333 1.3333 -2.6667 1.3333 -2.6667 1.3333
  |sum of six orderings| = 9e-16
  |sum|/|largest ordering|: q^2 term 1e-15, q^4 term 5.3e-01
Coefficients of ln(cutoff^2), unit alpha/(4 pi):
  self-energy: kappa term 4.0000, i pslash term 1.0000
  vertex: gamma_mu term 1.0000
chirality-breaking shift/(alpha*cutoff/pi) = 0.69315
alpha = 0.0072974, m c^2 = 0.510999 MeV, 1/kappa = 0.38616 pm
hbar c cutoff = 1e+03 MeV: ln(cutoff^2/kappa^2) = 15.1583
  delta m c^2: integral 0.013939, formula 0.013939 MeV
  delta m/m = 0.02728
  naive linear size alpha*hbar*c*cutoff = 7.297 MeV
  chirality-breaking shift = 1.61 MeV
  (alpha/3pi) ln(cutoff^2/kappa^2) = 0.01174
hbar c cutoff = 1e+06 MeV: ln(cutoff^2/kappa^2) = 28.9738
  delta m c^2: integral 0.026238, formula 0.026238 MeV
  delta m/m = 0.05135
  naive linear size alpha*hbar*c*cutoff = 7297 MeV
  chirality-breaking shift = 1610 MeV
  (alpha/3pi) ln(cutoff^2/kappa^2) = 0.02243
thousandfold cutoff: shift grows by factor 1.8823
success
```
